# Cross relation for hydrogen-atom and group transfer

## Statement and conventions

A site X holds a hydrogen atom, and a neighbouring site Y has a free valence. The transfer

$$\mathrm{X{-}H}+{}^{\bullet}\mathrm{Y}\;\rightarrow\;\mathrm{X}^{\bullet}+\mathrm{H{-}Y}$$

has the rate constant $k_{XY}$ and the equilibrium constant $K_{XY}$. The first index names the donor. The self-exchange constants $k_{XX}$ and $k_{YY}$ belong to the same transfer between two like sites. The cross relation reads

$$k_{XY}=\sqrt{k_{XX}\,k_{YY}\,K_{XY}\,f},\qquad \ln f=\frac{(\ln K_{XY})^2}{4\ln\!\left(k_{XX}k_{YY}/Z^2\right)},$$

where $Z$ is the common prefactor of the three rate constants.

The bond dissociation free energy $D_X$ is the free energy change of $\mathrm{X{-}H}\rightarrow\mathrm{X}^{\bullet}+\mathrm{H}^{\bullet}$. The transfer breaks the bond at X and makes the bond at Y, so that

$$\Delta\equiv\Delta G^\circ=D_X-D_Y,\qquad k_BT\ln K_{XY}=D_Y-D_X .$$

Energies are counted per pair of sites. For molar energies, $k_B$ is replaced by $R$.

The relation rests on three premises: a barrier that is quadratic in $\Delta$, intrinsic barriers that combine as the mean of the two self-exchange barriers, and a common $Z$. The model below has two states and two coordinates, and all three properties follow from its energy function and its dynamics.

## Two states and two coordinates

Let X be a germanium site and Y a silicon site, side by side on a model surface of a silicon–germanium alloy. Each site can bind one hydrogen atom, and the pair shares a single atom. State 1 has the atom on X, and state 2 has it on Y.

Each site relaxes when it gains or loses hydrogen. The coordinate $x$ describes the surroundings of X and is scaled so that the hydrogenated site rests at $x=0$ and the bare site at $x=1$. The coordinate $y$ describes the surroundings of Y, with the bare site at $y=0$ and the hydrogenated site at $y=1$. With relaxation energies $a_X$ and $a_Y$, the energies of the two states are

$$U_1=-D_X+a_Xx^2+a_Yy^2,$$

$$U_2=-D_Y+a_X(1-x)^2+a_Y(1-y)^2 .$$

The zero of energy is two bare, relaxed sites and a free hydrogen atom in its standard state. The sites do not interact, so $D_X$ depends on X alone and $D_Y$ on Y alone.

The coordinates move classically, and both have the angular frequency $\omega$. Their effective masses are therefore $2a_X/\omega^2$ and $2a_Y/\omega^2$.

A parabola has the same curvature before and after the transfer. The classical free energy of each coordinate is then the same in both states and cancels from every difference. This has two consequences. The well depth $D_X$ is the bond dissociation free energy of X–H, and the ratio of the two configuration integrals is

$$K_{XY}=\frac{\int\! e^{-U_2/k_BT}\,dx\,dy}{\int\! e^{-U_1/k_BT}\,dx\,dy}=e^{(D_Y-D_X)/k_BT}.$$

## The lowest point of the seam

Define the reorganisation energy $\lambda$ and the progress variable $S$ by

$$\lambda=a_X+a_Y,\qquad S=2a_Xx+2a_Yy .$$

Expanding the squares in $U_2$ gives

$$U_2-U_1=\Delta+\lambda-S .$$

The two states have equal energy on the line $S=\lambda+\Delta$, which is called the seam. The barrier is the smallest value of $U_1+D_X=a_Xx^2+a_Yy^2$ on this line. With a Lagrange multiplier $\mu$, the conditions are

$$2a_Xx=2a_X\mu,\qquad 2a_Yy=2a_Y\mu .$$

Both coordinates thus equal $\mu$, and the seam condition $2\lambda\mu=\lambda+\Delta$ fixes the common value

$$s^\ast=\frac{\lambda+\Delta}{2\lambda}.$$

The quadratic form is positive, so this stationary point is the minimum. The barrier is

$$G^\ast_{XY}=\lambda (s^\ast)^2=\frac{(\lambda+\Delta)^2}{4\lambda}.$$

The condition $|\Delta|<\lambda$ places $s^\ast$ between 0 and 1, so that the crossing point lies between the two minima. It is assumed from here on.

## The rate constant

The rate constant is defined as the one-way flux through the seam in the thermal distribution of state 1. The distribution is normalised over the whole $(x,y)$ plane, and each passage with $\dot S>0$ counts as one transfer.

In this distribution $x$ and $y$ are independent Gaussian variables with mean zero and with

$$\langle x^2\rangle=\frac{k_BT}{2a_X},\qquad \langle y^2\rangle=\frac{k_BT}{2a_Y}.$$

The variable $S$ is then Gaussian with mean zero and variance

$$\langle S^2\rangle=4a_X^2\,\frac{k_BT}{2a_X}+4a_Y^2\,\frac{k_BT}{2a_Y}=2\lambda k_BT .$$

The velocities are Gaussian too and independent of the positions. From the masses,

$$\langle\dot x^2\rangle=\omega^2\frac{k_BT}{2a_X},\qquad \langle\dot y^2\rangle=\omega^2\frac{k_BT}{2a_Y},$$

so that $\langle\dot S^2\rangle=2\lambda k_BT\,\omega^2$. A Gaussian variable of mean zero and standard deviation $\sigma$ contributes $\sigma/\sqrt{2\pi}$ to the mean from its positive values. The flux is the product of this mean velocity and the density of $S$ at the seam:

$$k_{XY}=\frac{\omega\sqrt{2\lambda k_BT}}{\sqrt{2\pi}}\cdot\frac{e^{-(\lambda+\Delta)^2/4\lambda k_BT}}{\sqrt{2\pi}\,\sqrt{2\lambda k_BT}} .$$

The factors $\sqrt{2\lambda k_BT}$ cancel, which leaves

$$k_{XY}=Z\,e^{-G^\ast_{XY}/k_BT},\qquad Z=\frac{\omega}{2\pi}.$$

The prefactor contains neither $a_X$, $a_Y$ nor $\Delta$. It is therefore the same for the cross reaction and for both self-exchange reactions.

The reverse transfer has $-\Delta$ in place of $\Delta$. Since $(\lambda-\Delta)^2-(\lambda+\Delta)^2=-4\lambda\Delta$, the ratio of the two rate constants is

$$\frac{k_{XY}}{k_{YX}}=e^{-\Delta/k_BT}=K_{XY},$$

as detailed balance requires.

## Self-exchange and additivity

For two X sites the model has $a_X$ in both places and $\Delta=0$. The reorganisation energy is $\lambda_{XX}=2a_X$, and the barrier is $\lambda_{XX}/4=a_X/2$. The same holds for two Y sites:

$$k_{XX}=Z\,e^{-a_X/2k_BT},\qquad k_{YY}=Z\,e^{-a_Y/2k_BT}.$$

The reorganisation energy of the cross reaction is then the mean of the self-exchange values,

$$\lambda=a_X+a_Y=\tfrac12\left(\lambda_{XX}+\lambda_{YY}\right).$$

The intrinsic barrier $\lambda/4$, which is the barrier at $\Delta=0$, is likewise the mean of $a_X/2$ and $a_Y/2$. Additivity thus follows from one structural feature of the model: each site has its own coordinate, and that coordinate responds in the same way whatever the partner is.

## The cross relation in the model

The product of the self-exchange constants gives the reorganisation energy, and the equilibrium constant gives the driving force:

$$\ln\frac{k_{XX}k_{YY}}{Z^2}=-\frac{\lambda}{2k_BT},\qquad \ln K_{XY}=-\frac{\Delta}{k_BT}.$$

Expanding the square in the barrier yields

$$\ln\frac{k_{XY}}{Z}=-\frac{\lambda}{4k_BT}-\frac{\Delta}{2k_BT}-\frac{\Delta^2}{4\lambda k_BT}.$$

The three terms can be expressed one by one.

1. The first term is $\tfrac12\ln(k_{XX}k_{YY}/Z^2)$.
2. The second term is $\tfrac12\ln K_{XY}$.
3. The third term is $\tfrac12\ln f$, because
$$\frac{(\ln K_{XY})^2}{4\ln(k_{XX}k_{YY}/Z^2)}=\frac{\Delta^2/(k_BT)^2}{-2\lambda/k_BT}=-\frac{\Delta^2}{2\lambda k_BT}.$$

Their sum is the logarithm of the cross relation. The model obeys the general statement identically for all $a_X,a_Y>0$ and $|\Delta|<\lambda$.

The self-exchange constants are smaller than $Z$, so the denominator in $\ln f$ is negative and $f\le1$. Equality holds for $K_{XY}=1$. Replacing $K_{XY}$ by $1/K_{XY}$ leaves $f$ unchanged, so forward and reverse transfer share the same $f$.

The relation also gives the sensitivity of the rate to the driving force. At fixed $k_{XX}$, $k_{YY}$ and $Z$,

$$\frac{\partial\ln k_{XY}}{\partial\ln K_{XY}}=\frac12\left(1+\frac{\Delta}{\lambda}\right)=s^\ast .$$

The slope of the rate–equilibrium plot equals the position of the crossing point between the two minima.

## Numbers

The temperature is 600 K, which makes $k_BT$ equal to 0.0517 eV. The following parameters of the model are assumed:

- bond dissociation free energies $D_X$ = 3.0 eV and $D_Y$ = 3.6 eV,
- relaxation energies $a_X$ = 1.6 eV and $a_Y$ = 2.0 eV,
- a vibrational frequency $\omega/2\pi=Z$ of 10¹³ s⁻¹ for both coordinates.

They give $\lambda$ = 3.60 eV and $\Delta$ = −0.600 eV. The crossing point lies at $s^\ast$ = 0.417, and the barrier of the cross reaction is 0.625 eV. The self-exchange barriers are 0.800 eV for X and 1.00 eV for Y.

The general statement needs four quantities besides the temperature-independent form of the equation:

| Quantity | Value |
|---|---|
| $k_{XX}$ | 1.91 × 10⁶ s⁻¹ |
| $k_{YY}$ | 3.98 × 10⁴ s⁻¹ |
| $K_{XY}$ | 1.10 × 10⁵ |
| $Z$ | 10¹³ s⁻¹ |

From these, $\ln f$ = −0.967 and $f$ = 0.380. The rate constants can now be compared:

| Transfer | From the barrier of the model | From the cross relation |
|---|---|---|
| X to Y | 5.63 × 10⁷ s⁻¹ | 5.63 × 10⁷ s⁻¹ |
| Y to X | 513 s⁻¹ | 513 s⁻¹ |

The two columns agree, as the algebra demands. Setting $f=1$ would give 9.12 × 10⁷ s⁻¹ for the transfer from X to Y. The factor $\sqrt f$ = 0.617 corrects this value for the curvature of the barrier as a function of $\Delta$.

## Relaxing two of the premises

Changing one feature of the model at a time shows where the general statement needs the common prefactor and the additivity of the intrinsic barriers.

**Unequal frequencies.** Let the coordinates have frequencies $\omega_X$ and $\omega_Y$. The curvatures still do not change on transfer, so $K_{XY}$ and the barriers stay as they were. The velocity of $S$ now has the variance $2k_BT(a_X\omega_X^2+a_Y\omega_Y^2)$, and the prefactor of the cross reaction becomes

$$Z_{XY}=\frac1{2\pi}\sqrt{\frac{a_X\omega_X^2+a_Y\omega_Y^2}{a_X+a_Y}} .$$

The self-exchange prefactors are $Z_{XX}=\omega_X/2\pi$ and $Z_{YY}=\omega_Y/2\pi$. If $Z^2$ in $\ln f$ is replaced by $Z_{XX}Z_{YY}$, the logarithm again equals $-\lambda/2k_BT$. The rate constant of the model then differs from the cross relation by the factor

$$\frac{k_{XY}}{\sqrt{k_{XX}k_{YY}K_{XY}f}}=\frac{Z_{XY}}{\sqrt{Z_{XX}Z_{YY}}} .$$

Keep the frequency of X, and let $\omega_Y/2\pi$ have the assumed value 2 × 10¹³ s⁻¹. The factor is then 1.15.

**A shared coordinate.** Add a third coordinate of frequency $\omega$ that belongs to the pair and not to one site. It contributes $c_{XY}$ to the reorganisation energy of the cross reaction, and $c_{XX}$ and $c_{YY}$ to those of the self-exchange reactions. The derivation of the rate constant carries over with one more term in $S$. Write $\bar\lambda=\tfrac12(\lambda_{XX}+\lambda_{YY})$, now including the shared terms. The cross reaction has the reorganisation energy

$$\lambda_{XY}=\bar\lambda+\delta,\qquad \delta=c_{XY}-\tfrac12(c_{XX}+c_{YY}).$$

The cross relation uses $\bar\lambda$, while the barrier contains $\lambda_{XY}$. Subtracting the two barriers gives

$$\frac{k_{XY}}{\sqrt{k_{XX}k_{YY}K_{XY}f}}=\exp\!\left[-\frac{\delta}{4k_BT}\left(1-\frac{\Delta^2}{\bar\lambda(\bar\lambda+\delta)}\right)\right].$$

The factor equals 1 for $\delta=0$. A shared coordinate is therefore compatible with the cross relation if its contribution is additive as well. For $\bar\lambda$ = 3.60 eV, the same $\Delta$ as before and an assumed $\delta$ of 0.2 eV, the factor is 0.390.

## Other groups and free molecules

The derivation uses one property of the hydrogen atom: it is bound either to X or to Y. The result therefore holds for any atom or group G that is transferred whole under the same premises. The energies $D_X$ and $D_Y$ are then the dissociation free energies of the bonds X–G and Y–G.

For molecules that meet in a fluid, let the reactants form a precursor complex in a fast equilibrium with association constant $K_A$, and let little of the reactants be bound in it. The second-order rate constant is $K_A$ times the first-order constant of the pair. Suppose that $K_A$ is the same for the cross reaction, for both self-exchange reactions and for the successor complex. Then $k_{XY}$, $k_{XX}$, $k_{YY}$ and $Z$ all gain the factor $K_A$, while $K_{XY}$ is unchanged. The factor cancels in $\ln f$ and appears once on each side of the cross relation, which keeps its form.

## Problems

**1. Bond strengths from a rate.** The self-exchange constants, $Z$ and the temperature are those of the numerical example, but $D_Y$ is unknown. A made-up reading gives $k_{XY}$ = 10⁷ s⁻¹. Find $D_Y-D_X$.

*Solution.* Put $L=\ln K_{XY}$ and $\Lambda=\lambda/k_BT=-2\ln(k_{XX}k_{YY}/Z^2)$. The cross relation becomes

$$\ln\frac{Z}{k_{XY}}=\frac{(\Lambda-L)^2}{4\Lambda}.$$

For $|L|<\Lambda$ the difference $\Lambda-L$ is positive, and therefore

$$L=\Lambda-2\sqrt{\Lambda\ln(Z/k_{XY})}.$$

Here $\Lambda$ = 69.6 and $L$ = 7.60. The bond at Y is stronger than the bond at X by $k_BTL$ = 0.393 eV.

**2. A cycle of three sites.** Three different sites X, Y and W exchange hydrogen in pairs, and each pair obeys the cross relation. Show that

$$k_{XY}\,k_{YW}\,k_{WX}=k_{XW}\,k_{WY}\,k_{YX}.$$

*Solution.* Forward and reverse transfer of a pair share $f$ and the self-exchange constants, and their equilibrium constants are reciprocal. Hence $k_{XY}/k_{YX}=K_{XY}$, and likewise for the other pairs. The ratio of the two sides is $K_{XY}K_{YW}K_{WX}$. Its logarithm, multiplied by $k_BT$, is

$$(D_Y-D_X)+(D_W-D_Y)+(D_X-D_W)=0,$$

so the ratio equals 1.